# The Pao-Sah MOSFET current and its reduction to one integral

## What the answer must look like

In a long n-channel transistor, let a voltage $V(y)$ label the state of the channel at distance $y$ from the source. Suppose that conduction is local and linear in the gradient of $V$:

$$I=\mu W\,Q(V)\,\frac{dV}{dy}.$$

Here $W$ is the width, $\mu$ a constant mobility and $Q$ the magnitude of the mobile charge per area. The steady current $I$ is the same at every $y$. Integration over the length $L$ gives

$$I=\mu\frac{W}{L}J,\qquad J=\int_{V_S}^{V_D}Q\,dV .$$

Exchanging source and drain reverses $J$, and cutting the channel at an intermediate voltage splits $J$ into two parts that add. Hence $J=G(V_D)-G(V_S)$, where $G$ depends on the state at one end. Its unit is C V/m², an energy per area. Two quantities of that kind, which will both appear in $G$, are an oxide capacitance per area times a voltage squared, and a permittivity times a field times a voltage. The task is to find $G$ without first integrating $Q$ over all intermediate states.

## First case: a thin electron layer without body charge

Let $U$ be the gate voltage above flat band, $C_{ox}$ the oxide capacitance per area and $\psi_s$ the surface potential. If all the semiconductor charge is mobile, $Q=C_{ox}(U-\psi_s)$. If also $\psi_s=\psi_0+V$, with the source at $V=0$, then

$$J=C_{ox}\left[(U-\psi_0)V_D-\tfrac12V_D^2\right].$$

Writing $\psi_D=\psi_0+V_D$ turns this into

$$J=C_{ox}\left[U(\psi_D-\psi_0)-\tfrac12(\psi_D^2-\psi_0^2)\right].$$

So here $G=C_{ox}(U\psi_s-\psi_s^2/2)$. For small $V_D$ the device is a resistor with charge $C_{ox}(U-\psi_0)$. A doped body adds charge that does not conduct, and near threshold $\psi_s$ no longer follows $V$. Both require Poisson's equation.

## The general channel

Let $x$ run from the oxide into a uniform p-type body of acceptor density $N_A$. The potential $\psi$ is measured from the neutral body at equilibrium. From here on $V$ is the splitting of the electron and hole quasi-Fermi levels, with $V=0$ at the source. The assumptions are:

- The channel is gradual, so Poisson's equation contains only the $x$ derivative.
- $V$ does not depend on $x$, and the hole level is flat.
- Recombination, traps and quantum confinement are absent, and all acceptors are ionized.

Then $n=n(\psi-V)$, increasing in its argument, and $p=p(\psi)$, decreasing. With $\phi=kT/q$, nondegenerate carriers obey

$$n=n_0e^{(\psi-V)/\phi},\qquad p=p_0e^{-\psi/\phi},\qquad p_0-n_0=N_A .$$

**Current.** Drift and diffusion of electrons along $y$ give

$$J_y=-q\mu n\frac{d\psi}{dy}+qD\frac{dn}{dy}.$$

Let $n'$ be the derivative of $n$ with respect to $\psi-V$. In equilibrium $V$ is constant and $J_y$ vanishes, which requires $Dn'=\mu n$. With this $D$,

$$J_y=-q\mu n\frac{d\psi}{dy}+q\mu n\left(\frac{d\psi}{dy}-\frac{dV}{dy}\right)=-q\mu n\frac{dV}{dy}.$$

Since $V$ rises towards the drain, conventional current flows from drain to source. Counting that direction as positive and integrating over depth recovers the opening law.

**The neutral body.** The body stays neutral at a potential $\psi_b(V)$, defined by

$$p(\psi_b)-n(\psi_b-V)=N_A .$$

Call the densities there $p_b$ and $n_b$. For nondegenerate carriers $p_bn_b=n_i^2e^{-V/\phi}$, with $n_i$ the intrinsic density, so

$$p_b=\frac{N_A}{2}+\sqrt{\frac{N_A^2}{4}+n_i^2e^{-V/\phi}},\qquad \psi_b=\phi\ln\frac{p_0}{p_b}.$$

In a wide-gap body $\psi_b$ is negligible. In a narrow-gap model with $n_i=0.2N_A$ it reaches $0.037\,\phi$ at $V=4\phi$.

The integral of all $n$ over depth grows without limit as the body is made thicker. I therefore count the excess $n-n_b$. The uniform part adds $q t\int n_b\,dV$ to $J$ for a body of thickness $t$; it is a background conduction that can be added separately.

**Field.** Poisson's equation is

$$\frac{d^2\psi}{dx^2}=\frac q\varepsilon(N_A+n-p).$$

Let $E=-d\psi/dx>0$. Multiplying by $d\psi/dx$ makes the left side the derivative of $E^2/2$. Integration from the neutral body, where $E=0$, gives

$$E^2(\psi,V)=\frac{2q}{\varepsilon}\int_{\psi_b}^{\psi}(N_A+n-p)\,d\psi'. \tag{1}$$

For nondegenerate carriers set $d=(\psi-\psi_b)/\phi$ and use $N_A=p_b-n_b$:

$$E^2=\frac{2q\phi}{\varepsilon}\left[p_b(e^{-d}+d-1)+n_b(e^d-d-1)\right].$$

Both brackets are nonnegative. The moving lower limit matters: at $\psi=0$ and $V>0$ the integrand in (1) is $-n_0(1-e^{-V/\phi})<0$. Starting the integral at zero would therefore make $E^2$ negative just above zero.

**Double integral.** Since $dx=-d\psi/E$, the excess charge is an integral over potential, and

$$J=\int_0^{V_D}dV\int_{\psi_b(V)}^{\psi_s(V)}\frac{q(n-n_b)}{E(\psi,V)}\,d\psi . \tag{2}$$

With the factor $\mu W/L$ this is the Pao-Sah current, here with the neutral background separated. Near $\psi_b$ both $n-n_b$ and $E$ are proportional to $d$, so the integrand is finite. With $n$ in place of $n-n_b$ it would behave as $1/d$ and diverge logarithmically.

The upper limit follows from continuity of displacement at the oxide:

$$C_{ox}(U-\psi_s)=\varepsilon E(\psi_s,V). \tag{3}$$

I take $U>\psi_b$ throughout the channel, so that $\psi_s>\psi_b$.

**Limit: weak inversion.** Let electrons be too few to affect the field. Then $\psi_s$ does not depend on $V$. Electrons decay within about $\phi$ of the surface potential, where $E$ is nearly its surface value $E_s$. The inner integral becomes

$$Q\simeq\frac{q\phi n_0}{E_s}e^{(\psi_s-V)/\phi},\qquad J\simeq\phi Q(0)\left(1-e^{-V_D/\phi}\right).$$

The current is diffusive and saturates after a few $\phi$ of drain voltage.

## Removing one integral

Differentiate (1) with respect to $V$ at fixed $\psi$. The moving limit contributes the integrand at $\psi_b$, which is zero by neutrality. What remains is

$$2E\frac{\partial E}{\partial V}=\frac{2q}{\varepsilon}\int_{\psi_b}^{\psi}\frac{\partial n}{\partial V}\,d\psi'.$$

Because $n$ depends on $\psi'-V$, $\partial n/\partial V=-\partial n/\partial\psi'$. The integral is elementary:

$$\varepsilon\frac{\partial E}{\partial V}=-\frac{q(n-n_b)}{E}. \tag{4}$$

The integrand of (2) is a derivative with respect to the *outer* variable. This is why the order should be exchanged. Equation (4) does not need the exponential form of $n$, so it also holds for Fermi-Dirac electrons.

To describe the region of integration, I need to know that $\psi_s(V)$ can be inverted. Differentiating (3) gives

$$\frac{d\psi_s}{dV}=\frac{-\varepsilon\,\partial E/\partial V}{C_{ox}+\varepsilon\,\partial E/\partial\psi}\bigg|_{\psi_s}.$$

By (4) the numerator is $q(n_s-n_b)/E_s>0$. By (1) the second term below is $q(N_A+n_s-p_s)/E_s$, where the subscript $s$ marks surface values. Neutrality gives $N_A+n_b=p_b>p_s$, so this term exceeds the numerator. Therefore $0<d\psi_s/dV<1$.

Let $\psi_0=\psi_s(0)$, $\psi_D=\psi_s(V_D)$ and $\psi_{bD}=\psi_b(V_D)$, and first take $\psi_{bD}<\psi_0$. At fixed $\psi$ the integral of $-\varepsilon\,\partial E/\partial V$ is a difference of end values:

- For $0<\psi<\psi_{bD}$, $V$ runs from zero to the neutral curve, where $E=0$. The result is $\varepsilon E(\psi,0)$.
- For $\psi_{bD}<\psi<\psi_0$, $V$ runs from zero to $V_D$. The result is $\varepsilon E(\psi,0)-\varepsilon E(\psi,V_D)$.
- For $\psi_0<\psi<\psi_D$, $V$ starts on the surface curve. There (3) replaces $\varepsilon E$ by $C_{ox}(U-\psi)$, and the result is $C_{ox}(U-\psi)-\varepsilon E(\psi,V_D)$.

Adding the three integrals over $\psi$ gives

$$\begin{aligned}J={}&C_{ox}\left[U(\psi_D-\psi_0)-\tfrac12(\psi_D^2-\psi_0^2)\right]\\&-\varepsilon\int_{\psi_{bD}}^{\psi_D}E(\psi,V_D)\,d\psi+\varepsilon\int_0^{\psi_0}E(\psi,0)\,d\psi .\end{aligned}\tag{5}$$

This is the Pierret-Shields form. It contains single integrals at the two ends and no charge-sheet approximation. It has the structure required at the start, with

$$G(V)=C_{ox}\left(U\psi_s-\tfrac12\psi_s^2\right)-\varepsilon\int_{\psi_b}^{\psi_s}E\,d\psi .$$

Direct differentiation removes the ordering assumption $\psi_{bD}<\psi_0$. The lower limit contributes nothing because $E(\psi_b,V)=0$, so

$$\frac{dG}{dV}=\left[C_{ox}(U-\psi_s)-\varepsilon E_s\right]\frac{d\psi_s}{dV}-\varepsilon\int_{\psi_b}^{\psi_s}\frac{\partial E}{\partial V}d\psi=Q .$$

The bracket vanishes by (3), and (4) identifies the rest.

**Limit: weak inversion again.** Now $\psi_D-\psi_0$ is small, and to first order the gate term in (5) is $C_{ox}(U-\psi_0)(\psi_D-\psi_0)$. The part of the drain integral between $\psi_0$ and $\psi_D$ is $\varepsilon E_s(\psi_D-\psi_0)$ to the same order. By (3) these two cancel, which leaves the two field integrals with the common upper limit $\psi_0$. Write $E_d$ for the field without electrons. Equation (1) gives $E^2-E_d^2\simeq2q\phi n/\varepsilon$, hence $\varepsilon(E-E_d)\simeq q\phi n/E_d$. Integrating over $\psi$ supplies another $\phi$. With the common upper limit, the source integral exceeds the drain integral by $\phi Q(0)(1-e^{-V_D/\phi})$, so $J$ is as found from (2).

**Limit: strong inversion.** Away from the electron layer and the edge of the depletion region, $\varepsilon E\simeq\gamma\sqrt{\psi-\phi}$ with $\gamma=\sqrt{2q\varepsilon N_A}$. Neglecting $\phi$ and the electron part of the field in (5) gives

$$J\simeq C_{ox}\left[U\psi-\tfrac12\psi^2\right]_{\psi_0}^{\psi_D}-\tfrac23\gamma\left(\psi_D^{3/2}-\psi_0^{3/2}\right).$$

The last term is the effect of body charge that was missing from the first case. To bound the neglected electron part, write $E^2=E_d^2+Ae^{\psi/\phi}$, with $A$ constant at fixed $V$. Since $E-E_d\le\sqrt A\,e^{\psi/2\phi}$, its integral is at most $2\phi\sqrt{E_s^2-E_d^2}$, with the right side taken at the surface. It is small when a few $\phi$ are small compared with the other voltages.

## A GaN transistor

The example has parameters of the rough size found in lateral GaN MOSFETs with a deposited SiO₂ gate. At 300 K, $\phi=0.025852$ V. I take $N_A=10^{17}$ cm⁻³, gap 3.4 eV, effective masses 0.2 (electrons) and 1.5 (holes) in units of the free-electron mass, and relative permittivities 9.5 (GaN) and 3.9 (oxide). The oxide is 50 nm thick, $\mu=100$ cm²/Vs, $W=100$ µm and $L=20$ µm. The carriers are at first nondegenerate.

The masses give band densities $N_C=2.24\times10^{18}$ and $N_V=4.61\times10^{19}$ cm⁻³. Then $n_0=N_CN_Ve^{-E_g/kT}/N_A=7.9\times10^{-37}$ cm⁻³, with $E_g$ the gap, so the background current is irrelevant here. The oxide gives $C_{ox}=0.06906$ µF/cm².

A threshold estimate sets the surface electron density equal to $N_A$ at the source. This gives $\psi_s=\phi\ln(N_A/n_0)=3.161$ V and $U=\psi_s+\gamma\sqrt{\psi_s}/C_{ox}=7.387$ V. Therefore $\gamma/C_{ox}=4.226/\sqrt{3.161}=2.377$ V$^{1/2}$.

At $U=15$ V and $V_D=3$ V, numerical root finding in (3) gives $\psi_0=3.33394$ V and $\psi_D=6.30616$ V. Gauss-Legendre quadrature of the field integrals then gives, in µC V/cm²,

$$J=2.08964-1.72837+0.67570=1.0370 .$$

Thus $I=100\times5\times1.037\times10^{-6}$ A $=0.518$ mA. The first case, with the same $\psi_0$, would give $0.06906\,(11.666\times3-4.5)=2.11$ µC V/cm², about twice as much. Body charge is not a small correction here.

The strong-inversion limit replaces the two field integrals by

$$\tfrac23(2.377)(0.06906)(15.836-6.087)=1.067 .$$

It gives $J=1.023$, which is 1.4 % below (5). Keeping $\phi$ under the square root recovers about 0.003 of the missing 0.014; the rest is the electron layer, thicker in charge at the source than at the drain.

The table follows from (5) at several voltages. The last column is the charge-sheet current relative to (5), computed with the same surface potentials. That approximation uses

$$Q_c=C_{ox}(U-\psi_s)-\gamma\sqrt{\psi_s-\phi},\quad J_c=\int_{\psi_0}^{\psi_D}Q_c\,d\psi_s+\phi\left[Q_c(\psi_0)-Q_c(\psi_D)\right].$$

| $U$ (V) | $V_D$ (V) | $I$ (mA) | Sheet error |
|---:|---:|---:|---:|
| 7 | 3 | $3.267\times10^{-9}$ | −0.45 % |
| 8 | 3 | $2.888\times10^{-3}$ | −0.47 % |
| 10 | 3 | 0.06434 | −0.41 % |
| 15 | 3 | 0.5185 | −0.31 % |
| 15 | 6 | 0.6102 | −0.30 % |
| 15 | 10 | 0.6102 | −0.30 % |

The first row can be estimated by hand. Without electrons, (3) becomes $\psi_s+2.377\sqrt{\psi_s-\phi}=7$ V, with solution $\psi_s=2.941$ V. The surface density is $N_Ae^{-(3.161-2.941)/\phi}\simeq2\times10^{-4}N_A$. The weak-inversion formula then gives $3.3\times10^{-9}$ mA, in agreement with the table.

This row also shows a numerical weakness of (5). The largest of its three terms is $8\times10^7$ times their sum. Rounding in the terms is amplified by that factor; the double integral (2), whose integrand is positive, avoids the subtraction.

The last two rows show saturation. The rows at 7, 8 and 10 V are saturated as well, because their drain end is already empty of electrons at 3 V; only the row at 15 V and 3 V is unsaturated. Since $dJ/dV_D=Q(V_D)$, the current stops rising when the drain end holds no excess electrons. Without electrons, (3) at $U=15$ V gives $\psi_s\simeq8.20$ V. The surface density equals $N_A$ near $V=8.20-3.16\simeq5.0$ V, and at 6 V it is lower by about $e^{-37}$. The model needs no separate saturation rule. A real drain region then has a large lateral field, however, so the gradual-channel assumption fails there even though the computed current is finite.

## Sensitivity to potentials and gate voltage

If $\psi_s$ in $G$ is treated as a free number, $\partial G/\partial\psi_s=C_{ox}(U-\psi_s)-\varepsilon E_s$. This is zero at the solution of (3). An error $\delta$ in $\psi_0$ alone therefore changes $J$, to leading order, by

$$\tfrac12\left(C_{ox}+\varepsilon\frac{\partial E}{\partial\psi}\right)_{\psi_0}\delta^2 .$$

At 15 V and 3 V, raising $\psi_0$ by 1 mV while holding $\psi_D$ fixed changes (5) by +0.0007 %. The charge-sheet expression changes by −0.049 %, because its derivative $-Q_c+\phi\,dQ_c/d\psi_s$ at the source does not vanish. The small relative error of (5) is a property of strong inversion. Below threshold $J$ falls much faster than the second-order term, and at 7 V the same 1 mV would change (5) by about 900 %.

The same stationarity gives the transconductance. Only the explicit $U$ in $G$ contributes:

$$\frac{\partial I}{\partial U}=\mu\frac WL C_{ox}(\psi_D-\psi_0).$$

At the main point a gate shift of 0.1 V changes $J$ by $0.1\times0.06906\times2.972=0.0205$ µC V/cm², or 2.0 %. This converts small threshold shifts into current errors.

## Beside a real GaN device

The nondegenerate assumption is locally poor: it predicts a source surface density of $36N_C$. Using Fermi-Dirac electrons in (1), (3) and (5) raises $\psi_0$ to 3.406 V but lowers the current by only 1.5 %. Confinement has a larger effect. A triangular well with the mean normal field at the source, 0.66 MV/cm, has a ground level at 0.22 eV. Raising the conduction-band edge by this amount, together with Fermi-Dirac statistics, gives 0.476 mA, 8.1 % below the nondegenerate result. This overestimates the effect: a three-dimensional band placed above the ground level counts the energy of motion normal to the surface twice. A self-consistent solution of the Schrödinger and Poisson equations, with the same mass and a hard wall at the oxide, puts the ground level at 0.25 eV above the band edge at the interface, somewhat above the triangular estimate, and still gives a total reduction of only about 4 %.

Real interfaces also trap charge. For a rough density of $10^{11}$ cm⁻² eV⁻¹, filling the upper half of the gap shifts the gate voltage by $qD_{it}E_g/(2C_{ox})=0.39$ V, where $D_{it}$ is that density. The transconductance turns this into a current loss of about 8 %; other trap densities scale it in proportion while the shift is small. This assumes that levels in the lower half keep their flat-band charge. If every level passed by the Fermi level since flat band responds, the shift is about 0.75 V and the loss about 15 %. Magnesium acceptors, with a level taken roughly as 0.2 eV, are incompletely ionized in the neutral body. The resulting Fermi-level shift is 0.04 eV. Including the partial ionization in Poisson's equation, at fixed gate voltage above flat band, raises the current by about 1.5 %.

The lateral field at the drain, $I/(\mu WQ)$, is 0.0027 MV/cm at $V_D=3$ V, far below the mean normal field of 0.60 MV/cm there. The drift velocity is $2.7\times10^5$ cm/s, against a rough saturation value of $2\times10^7$ cm/s. The peak GaN field, 0.96 MV/cm, is below a rough breakdown field of 3 MV/cm. At the source the oxide field is 2.3 MV/cm; for a rough 2.2 eV barrier and tunnelling mass 0.4, the triangular-barrier exponent is 60 counted from the band edge and about 49 for electrons at the Fermi level, which lies 0.28 eV higher in the quantum solution, so tunnelling is negligible.

Constant mobility is an assumption whose error is not computed here. The mean normal field changes by only 8 % from source to drain at this bias, but it also changes with $U$. A mobility fitted at one gate voltage therefore need not serve at another. If $\mu$ varies with $V$ along the channel, it must stay inside the integral over $V$, and (5) no longer follows from the exchange.
